# Hydrogen Coverage for Charge Compensation of Polar MgO and ZnO Surfaces: a program that tests the result

```python
"""
Result under test: an oxygen-terminated polar surface of a crystal with formal
charges +Z and -Z has no mean interior field when it carries
    h* = Z * R_in / (R_in + R_out)
protons per surface oxygen: 1 for MgO(111), 1/2 for ZnO(000-1) with u = 3/8.
R_in : spacing from the outer oxygen plane to the cation plane below it
R_out: spacing from that cation plane to the next oxygen plane
u    : wurtzite internal parameter (bond along c has length u*c)
h    : protons per surface oxygen; the other face carries the charge -h
Lengths in nm, charges in e, potentials in V. Heights grow outward from the
oxygen face. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erf, erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm
SHEET = 4 * np.pi * COULOMB                               # e/eps0 in V nm
Z = 2.0


def rocksalt(a):
    vectors = a / 2 * np.array([[1, -1, 0], [0, 1, -1], [1, 1, 0]], float)
    ions = [(np.zeros(3), -Z), (a / 2 * np.ones(3), Z)]
    return vectors, ions


def wurtzite(a, c, u):
    vectors = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
    fractions = [((1/3, 2/3, 0), Z), ((2/3, 1/3, 0.5), Z),
                 ((1/3, 2/3, u), -Z), ((2/3, 1/3, 0.5 + u), -Z)]
    return vectors, [(np.array(f) @ vectors, q) for f, q in fractions]


def surface_frame(vectors, outward):
    normal = np.cross(vectors[0], vectors[1])
    normal = outward * normal / np.linalg.norm(normal)
    e1 = vectors[0] / np.linalg.norm(vectors[0])
    return np.array([e1, np.cross(normal, e1), normal])


def make_slab(crystal, outward, bilayers):
    """Cut a slab from the crystal, oxygen plane on top; one ion per plane."""
    vectors, ions = crystal
    frame = surface_frame(vectors, outward)
    reach = 2 * bilayers + 6
    found = [(frame @ (r + k * vectors[2]), q)
             for k in range(-reach, reach + 1) for r, q in ions]
    found.sort(key=lambda ion: -ion[0][2])
    top = next(i for i, (r, q) in enumerate(found) if q < 0 and r[2] < 1e-9)
    chosen = found[top:top + 2 * bilayers]
    pos = np.array([r for r, q in chosen])
    charge = np.array([q for r, q in chosen])
    assert np.all(charge[:-1] * charge[1:] < 0)
    cell = (vectors[:2] @ frame.T)[:, :2]
    return cell, pos, charge


def bond_heights(crystal, outward):
    """Outward components of all bonds from one oxygen to its cations."""
    vectors, ions = crystal
    frame = surface_frame(vectors, outward)
    origin = next(r for r, q in ions if q < 0)
    span = range(-3, 4)
    d = np.array([r + np.array([i, j, k]) @ vectors - origin
                  for r, q in ions if q > 0
                  for i in span for j in span for k in span])
    length = np.linalg.norm(d, axis=1)
    return (d[length < 1.15 * length.min()] @ frame.T)[:, 2]


def zero_field_coverage(crystal, outward, electron_shift=0.0):
    """Find h by summing charged sheets and demanding no interior drop.
    electron_shift moves the 8 valence electrons of O along its bonds."""
    _, pos, charge = make_slab(crystal, outward, 12)
    bonds = bond_heights(crystal, outward)
    sheets = []
    for z, q in zip(pos[:, 2], charge):
        if q > 0:
            sheets.append((z, q))
        else:
            sheets.append((z, 8 + q))
            sheets += [(z + electron_shift * b, -8 / len(bonds)) for b in bonds]
    heights, charges = np.array(sheets).T
    upper, lower = pos[12, 2], pos[14, 2]

    def drop(h):
        z = np.append(heights, [pos[0, 2] + 0.1, pos[-1, 2] - 0.2])
        q = np.append(charges, [h, -h])
        return -0.5 * np.sum(q * (np.abs(lower - z) - np.abs(upper - z)))
    return brentq(drop, -1, 4, xtol=1e-13)


def site_potential(cell, pos, charge, site, alpha):
    """Ewald sum for point ions periodic in two dimensions only (V)."""
    area = abs(np.linalg.det(cell))
    d = pos[site] - pos
    z = d[:, 2]
    n = np.arange(-12, 13)
    grid = np.array([(i, j) for i in n for j in n])
    xy = d[:, None, :2] + (grid @ cell)[None]
    r = np.sqrt((xy**2).sum(axis=2) + z[:, None]**2)
    safe = np.where(r > 1e-9, r, 1.0)
    near = np.where(r > 1e-9, erfc(alpha * safe) / safe, 0).sum(axis=1)
    waves = grid @ (2 * np.pi * np.linalg.inv(cell).T)
    size = np.linalg.norm(waves, axis=1)
    keep = (size > 1e-9) & (size < 10 * alpha)
    waves, g, zz = waves[keep], size[keep][None], z[:, None]
    shape = (np.exp(g * zz) * erfc(g / (2 * alpha) + alpha * zz)
             + np.exp(-g * zz) * erfc(g / (2 * alpha) - alpha * zz))
    far = np.pi / area * (np.cos(d[:, :2] @ waves.T) * shape / g).sum(axis=1)
    mean = -2 * np.sqrt(np.pi) / area * (
        np.exp(-(alpha * z)**2) / alpha + np.sqrt(np.pi) * z * erf(alpha * z))
    own = 2 * alpha / np.sqrt(np.pi) * charge[site]
    return COULOMB * (charge @ (near + far + mean) - own)


def covered_slab(crystal, outward, protons, bilayers=12, height=0.10):
    """Double surface cell with 0, 1 or 2 protons above its two oxygens."""
    cell, pos, charge = make_slab(crystal, outward, bilayers)
    shift = np.array([cell[0, 0], cell[0, 1], 0])
    ions = [pos, pos + shift]
    charges = [charge, charge]
    for m in range(protons):
        ions.append(np.array([pos[0] + m * shift + [0, 0, height],
                              pos[-1] + m * shift - [0, 0, 0.20]]))
        charges.append(np.array([1.0, -1.0]))
    return np.array([2 * cell[0], cell[1]]), np.vstack(ions), np.hstack(charges)


def interior_step(crystal, outward, protons, bilayers=12, height=0.10, alpha=6.0):
    """Potential of a mid-slab oxygen minus that of the oxygen plane above."""
    slab = covered_slab(crystal, outward, protons, bilayers, height)
    return (site_potential(*slab, bilayers + 2, alpha)
            - site_potential(*slab, bilayers, alpha))


def show(label, value, unit, digits=3):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}")


A_MGO, A_ZNO, C_ZNO, U_REAL = 0.42, 0.33, 0.52, 0.38
cases = {
    "MgO(111)": dict(crystal=rocksalt(A_MGO), outward=1, eps=10.0, gap=7.8),
    "ZnO(000-1)": dict(crystal=wurtzite(A_ZNO, C_ZNO, 3/8), outward=-1,
                       eps=9.0, gap=3.4),
}
FILM, BREAKDOWN = 10.0, 10.0   # nm, MV/cm
show("MgO lattice constant a (rough)", A_MGO, "nm", 2)
show("ZnO lattice constant a (rough)", A_ZNO, "nm", 2)
show("ZnO lattice constant c (rough)", C_ZNO, "nm", 2)
show("Film thickness for sensitivity", FILM, "nm", 0)
show("Oxide breakdown field (rough)", BREAKDOWN, "MV/cm", 0)

for name, case in cases.items():
    crystal, outward = case["crystal"], case["outward"]
    cell, pos, charge = make_slab(crystal, outward, 12)
    area = abs(np.linalg.det(cell))
    r_in, r_out = pos[0, 2] - pos[1, 2], pos[1, 2] - pos[2, 2]
    repeat = r_in + r_out
    formula = Z * r_in / repeat
    bonds = bond_heights(crystal, outward)
    broken = int(np.sum(bonds > 0))
    found = zero_field_coverage(crystal, outward)
    assert abs(found - formula) < 1e-9
    assert abs(found - Z * broken / len(bonds)) < 1e-9
    assert abs(bonds.sum()) < 1e-12
    assert abs(zero_field_coverage(crystal, outward, 0.3) - found) < 1e-9
    case.update(area=area, repeat=repeat, coverage=found)
    show(f"{name} R_in", r_in, "nm", 4)
    show(f"{name} R_out", r_out, "nm", 4)
    show(f"{name} surface cell area", area, "nm^2", 4)
    print(f"{name} broken bonds / all bonds per O: {broken} / {len(bonds)}")
    show(f"{name} zero-field coverage", found, "H per O")
    show(f"{name} compensating charge",
         found * const.e / (area * 1e-14) * 1e6, "uC/cm2", 1)
    for protons in (0, 1, 2):
        step = interior_step(crystal, outward, protons)
        expected = SHEET * repeat / area * (formula - protons / 2)
        assert abs(step - expected) < 2e-3
        show(f"{name} step per bilayer, {protons/2:.1f} H per O", step, "V")
    bare = SHEET * found / (area * case["eps"])
    tolerance = case["gap"] * case["eps"] * area / (SHEET * FILM)
    show(f"{name} relative permittivity (rough)", case["eps"], "(no unit)", 0)
    show(f"{name} band gap (rough)", case["gap"], "eV", 1)
    show(f"{name} bare screened field", 10 * bare, "MV/cm", 0)
    show(f"{name} bare thickness reaching gap", case["gap"] / bare, "nm", 2)
    show(f"{name} coverage error filling gap in film", tolerance, "H per O", 4)
    show(f"{name} coverage error giving breakdown field",
         BREAKDOWN / 10 * case["eps"] * area / SHEET, "H per O", 4)

assert abs(cases["MgO(111)"]["coverage"] - 1) < 1e-9
assert abs(cases["ZnO(000-1)"]["coverage"] - 0.5) < 1e-9

# Numerical convergence and independence of proton height at half coverage.
zno = cases["ZnO(000-1)"]
ideal = zno["crystal"]
base = interior_step(ideal, -1, 1)
split_shift = abs(interior_step(ideal, -1, 1, alpha=8.0) - base)
thick_shift = abs(interior_step(ideal, -1, 1, bilayers=16) - base)
height_shift = abs(interior_step(ideal, -1, 1, height=0.15) - base)
assert split_shift < 1e-6 and thick_shift < 1e-3 and height_shift < 1e-3
print(f"ZnO step shift, Ewald splitting 6 to 8 per nm: {split_shift:.1e} V")
print(f"ZnO step shift, 12 to 16 bilayers: {thick_shift:.1e} V")
print(f"ZnO step shift, proton height 0.10 to 0.15 nm: {height_shift:.1e} V")

# Lateral ripple between the two oxygens of one plane below an ordered half layer.
slab = covered_slab(ideal, -1, 1)
ripple = [abs(site_potential(*slab, i, 6.0) - site_potential(*slab, i + 24, 6.0))
          for i in (4, 8)]
wave = 2 * np.pi / (np.sqrt(3) * A_ZNO)
decay = np.exp(-wave * C_ZNO)
assert abs(ripple[1] / ripple[0] / decay - 1) < 0.03
print(f"ZnO ripple 2 bilayers below top O: {ripple[0]:.2e} V")
print(f"ZnO ripple 4 bilayers below top O: {ripple[1]:.2e} V")
show("Ripple wave number G", wave, "1/nm", 2)
print(f"Predicted ripple ratio exp(-G c): {decay:.2e} (no unit)")

# The other oxygen-terminated cut, and an internal parameter away from 3/8.
other_cut = zero_field_coverage(ideal, 1)
other_bonds = bond_heights(ideal, 1)
assert abs(other_cut - Z * np.sum(other_bonds > 0) / len(other_bonds)) < 1e-9
assert abs(other_cut - 1.5) < 1e-9
real = wurtzite(A_ZNO, C_ZNO, U_REAL)
rigid = zero_field_coverage(real, -1)
shifted = zero_field_coverage(real, -1, 0.3)
assert abs(rigid - Z * (1 - 2 * U_REAL)) < 1e-9
assert abs(rigid - 0.5) > 0.01 and abs(shifted - rigid) > 0.01
left = abs(0.5 - rigid)
left_field = SHEET * left / (zno["area"] * zno["eps"])
show("O-terminated ZnO(0001), three broken bonds", other_cut, "H per O")
show("Non-ideal u (rough)", U_REAL, "(no unit)", 2)
show("Zero-field charge at that u, rigid ions", rigid, "e per O")
show("Same, electrons moved 0.3 of each bond", shifted, "e per O")
show("Rigid-ion leftover at half coverage", left, "e per O")
print(f"Leftover as carrier density: {left / zno['area'] * 1e14:.2e} cm^-2")
show("Leftover screened field", 10 * left_field, "MV/cm", 1)
show("Thickness at which leftover reaches gap", zno["gap"] / left_field, "nm", 1)
print("all good")
```

Running it gives:

```
MgO lattice constant a (rough): 0.42 nm
ZnO lattice constant a (rough): 0.33 nm
ZnO lattice constant c (rough): 0.52 nm
Film thickness for sensitivity: 10 nm
Oxide breakdown field (rough): 10 MV/cm
MgO(111) R_in: 0.1212 nm
MgO(111) R_out: 0.1212 nm
MgO(111) surface cell area: 0.0764 nm^2
MgO(111) broken bonds / all bonds per O: 3 / 6
MgO(111) zero-field coverage: 1.000 H per O
MgO(111) compensating charge: 209.8 uC/cm2
MgO(111) step per bilayer, 0.0 H per O: 57.445 V
MgO(111) step per bilayer, 0.5 H per O: 28.722 V
MgO(111) step per bilayer, 1.0 H per O: 0.000 V
MgO(111) relative permittivity (rough): 10 (no unit)
MgO(111) band gap (rough): 7.8 eV
MgO(111) bare screened field: 237 MV/cm
MgO(111) bare thickness reaching gap: 0.33 nm
MgO(111) coverage error filling gap in film: 0.0329 H per O
MgO(111) coverage error giving breakdown field: 0.0422 H per O
ZnO(000-1) R_in: 0.0650 nm
ZnO(000-1) R_out: 0.1950 nm
ZnO(000-1) surface cell area: 0.0943 nm^2
ZnO(000-1) broken bonds / all bonds per O: 1 / 4
ZnO(000-1) zero-field coverage: 0.500 H per O
ZnO(000-1) compensating charge: 84.9 uC/cm2
ZnO(000-1) step per bilayer, 0.0 H per O: 24.943 V
ZnO(000-1) step per bilayer, 0.5 H per O: 0.000 V
ZnO(000-1) step per bilayer, 1.0 H per O: -24.943 V
ZnO(000-1) relative permittivity (rough): 9 (no unit)
ZnO(000-1) band gap (rough): 3.4 eV
ZnO(000-1) bare screened field: 107 MV/cm
ZnO(000-1) bare thickness reaching gap: 0.32 nm
ZnO(000-1) coverage error filling gap in film: 0.0159 H per O
ZnO(000-1) coverage error giving breakdown field: 0.0469 H per O
ZnO step shift, Ewald splitting 6 to 8 per nm: 3.3e-13 V
ZnO step shift, 12 to 16 bilayers: 2.4e-06 V
ZnO step shift, proton height 0.10 to 0.15 nm: 4.3e-08 V
ZnO ripple 2 bilayers below top O: 1.92e-02 V
ZnO ripple 4 bilayers below top O: 6.30e-05 V
Ripple wave number G: 10.99 1/nm
Predicted ripple ratio exp(-G c): 3.29e-03 (no unit)
O-terminated ZnO(0001), three broken bonds: 1.500 H per O
Non-ideal u (rough): 0.38 (no unit)
Zero-field charge at that u, rigid ions: 0.480 e per O
Same, electrons moved 0.3 of each bond: 0.504 e per O
Rigid-ion leftover at half coverage: 0.020 e per O
Leftover as carrier density: 2.12e+13 cm^-2
Leftover screened field: 4.3 MV/cm
Thickness at which leftover reaches gap: 8.0 nm
all good
```
